# Counting degenerate reconstructions of the 90-degree partial dislocation in silicon: test program

```python
# Result under test: an isolated 90-degree glide partial in silicon has
#   2 degenerate single-period (SP) cores and 4 degenerate double-period (DP) cores.
# Axes: z = line direction, y = glide-plane normal, x = edge Burgers direction.
# a = lattice constant, b = a/sqrt(2) = repeat along the line, d = bond length.
# Operations modulo 2b: e (identity), t (z->z+b), m (z->-z), tm (z->b-z).
# Variants = 4 / (number of operations that leave the relaxed core unchanged).
# Atoms are labelled (bilayer, lower/upper, row, z in units of b/2).
# Lengths in angstrom, energies in eV.
import itertools
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.optimize import minimize
from scipy.sparse import csr_matrix

a = 5.43
alpha_SI, beta_SI = 50.0, 14.0          # Keating constants, N/m
poisson = 0.22
separation = 40.0                       # distance to the 30-degree partial
temperature = 900.0
b = a / np.sqrt(2)
d = a * np.sqrt(3) / 4
burgers = a / np.sqrt(6)
u = burgers / 2                         # one third of the row spacing
to_eV = 1e-20 / charge                  # N/m -> eV/angstrom^2
c_bond = 3 * alpha_SI * to_eV / (8 * d**2)
c_angle = 3 * beta_SI * to_eV / (8 * d**2)


def build(pattern, free_radius=18.0):
    """pattern: state of the two upper atoms of row 0 (0 perfect, 1 faulted)."""
    centre = u * (1 + 1.5 * pattern.count(0))
    keys, ref = [], []
    for k in range(-15, 16):
        for s in (0, 1):
            for row in range(-28, 29):
                x = u * (3 * row + 2 * k + 2 * s) - centre
                y = k * a / np.sqrt(3) + (s - 0.5) * a * np.sqrt(3) / 12
                if np.hypot(x, y) < free_radius + 8.0:
                    for q in (row % 2, row % 2 + 2):
                        keys.append((k, s, row, q))
                        ref.append((x, y, q * b / 2))
    ref = np.array(ref)
    index = {key: i for i, key in enumerate(keys)}
    x, y = ref[:, 0], ref[:, 1]
    r2 = x**2 + y**2
    phi = np.mod(np.arctan2(y, x), 2 * np.pi)
    start = ref.copy()
    start[:, 0] -= burgers / (2 * np.pi) * (phi + x * y / (2 * (1 - poisson) * r2))
    start[:, 1] += burgers / (2 * np.pi) * (
        (1 - 2 * poisson) / (4 * (1 - poisson)) * np.log(r2 / a**2)
        + (x**2 - y**2) / (4 * (1 - poisson) * r2))
    bonds = []
    for (k, s, row, q), i in index.items():
        if s == 0:
            continue
        faulted = k == 0 and (row > 0 or (row == 0 and pattern[q // 2] == 1))
        links = [((k + 1, 0, row, q), 0),
                 ((k, 0, row + 2 if faulted else row, q), 0),
                 ((k, 0, row + 1, (q + 1) % 4), 1),
                 ((k, 0, row + 1, (q - 1) % 4), -1)]
        bonds += [(i, index[key], dz) for key, dz in links if key in index]
    free = np.sqrt(r2) < free_radius
    degree = np.zeros(len(keys), int)
    for i, j, _ in bonds:
        degree[i] += 1
        degree[j] += 1
    dangling = [i for i in range(len(keys)) if free[i] and degree[i] < 4]
    return dict(keys=keys, start=start, bonds=bonds, free=free, dangling=dangling)


def pairings(core):
    """All ways to saturate the dangling atoms by bonds between adjacent rows."""
    keys, edges = core["keys"], []
    for i, j in itertools.combinations(core["dangling"], 2):
        if abs(keys[i][2] - keys[j][2]) == 1:
            dq = (keys[j][3] - keys[i][3]) % 4
            edges.append((i, j, 1 if dq == 1 else -1))
    need = len(core["dangling"]) // 2
    return [list(c) for c in itertools.combinations(edges, need)
            if len({n for edge in c for n in edge[:2]}) == 2 * need]


def relax(core, extra, seed, shear_xz=0.0, shear_yz=0.0):
    bonds, keys, free = core["bonds"] + list(extra), core["keys"], core["free"]
    n_atoms, n_bonds = len(keys), len(bonds)
    first = np.array([t[0] for t in bonds])
    second = np.array([t[1] for t in bonds])
    image = np.zeros((n_bonds, 3))
    image[:, 2] = [(dz - (keys[j][3] - keys[i][3])) * b / 2 for i, j, dz in bonds]
    number = np.arange(n_bonds)
    diff = csr_matrix((np.r_[-np.ones(n_bonds), np.ones(n_bonds)],
                       (np.r_[number, number], np.r_[first, second])),
                      shape=(n_bonds, n_atoms))
    at_atom = [[] for _ in range(n_atoms)]
    for n, (i, j, _) in enumerate(bonds):
        at_atom[i].append((n, 1.0))
        at_atom[j].append((n, -1.0))
    angles = [(p[0], q[0], p[1] * q[1]) for ends in at_atom
              for p, q in itertools.combinations(ends, 2)]
    p1 = np.array([t[0] for t in angles])
    p2 = np.array([t[1] for t in angles])
    sign = np.array([t[2] for t in angles])
    col, one = np.arange(len(angles)), np.ones(len(angles))
    sum1 = csr_matrix((one, (p1, col)), shape=(n_bonds, len(angles)))
    sum2 = csr_matrix((one, (p2, col)), shape=(n_bonds, len(angles)))
    diff_t = diff.T.tocsr()
    pos = core["start"].copy()
    pos[:, 2] += shear_xz * pos[:, 0] + shear_yz * pos[:, 1]
    noise = np.random.default_rng(seed).normal(0, 0.03, (free.sum(), 3))

    def energy(flat):
        pos[free] = flat.reshape(-1, 3)
        r = diff @ pos + image
        stretch = (r**2).sum(1) - d**2
        r1, r2 = r[p1], r[p2]
        bend = sign * (r1 * r2).sum(1) + d**2 / 3
        w = (2 * c_angle * bend * sign)[:, None]
        g = 4 * c_bond * stretch[:, None] * r + sum1 @ (w * r2) + sum2 @ (w * r1)
        total = c_bond * (stretch**2).sum() + c_angle * (bend**2).sum()
        return total, (diff_t @ g)[free].ravel()

    res = minimize(energy, (pos[free] + noise).ravel(), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=4000, maxfun=6000, ftol=1e-15,
                                gtol=1e-5, maxcor=20))
    value, gradient = energy(res.x)
    assert np.abs(gradient).max() < 1e-3
    lengths = np.linalg.norm(diff @ pos + image, axis=1)
    return value, pos.copy(), lengths[len(core["bonds"]):]


def distances(p, q):
    delta = p[:, None, :] - q[None, :, :]
    delta[:, :, 2] -= 2 * b * np.round(delta[:, :, 2] / (2 * b))
    return np.sqrt((delta**2).sum(2))


operations = {"e": (1, 0.0), "t": (1, b), "m": (-1, 0.0), "tm": (-1, b)}


def mismatch(p, q, name):
    """Largest distance from an atom of the transformed p to the nearest atom of q."""
    flip, shift = operations[name]
    moved = p.copy()
    moved[:, 2] = flip * moved[:, 2] + shift
    return distances(moved, q).min(axis=1).max()


def unchanged(p):
    return [name for name in operations if mismatch(p, p, name) < 0.01]


# bulk modulus implied by the force constants, from the energy of a dilated crystal
eps = 1e-4
r_sq = (d * (1 + eps))**2
e_atom = 2 * c_bond * (r_sq - d**2)**2 + 6 * c_angle * (d**2 / 3 - r_sq / 3)**2
bulk = e_atom / (a**3 / 8) / (4.5 * eps**2) * charge * 1e21

print(f"lattice constant a = {a:.2f} angstrom")
print(f"repeat along line b = {b:.3f} angstrom")
print(f"partial Burgers vector = {burgers:.3f} angstrom")
print(f"ideal bond length = {d:.3f} angstrom")
print(f"Keating constants = {alpha_SI:.0f}, {beta_SI:.0f} N/m")
print(f"Poisson ratio of rim field = {poisson:.2f}")
print(f"bulk modulus of force field = {bulk:.1f} GPa")

patterns = {"SP": [(1, 1)], "DP": [(0, 1), (1, 0)]}
cores, seed = {}, 0
for name, expected, open_expected in (("SP", 2, 1), ("DP", 4, 2)):
    variants = []
    for pattern in patterns[name]:
        core = build(pattern)
        assert len(core["dangling"]) == 4
        variants += [(core, pairing) for pairing in pairings(core)]
    cores[name] = variants
    free = variants[0][0]["free"]
    seed += 1
    open_pos = relax(variants[0][0], [], seed)[1][free]
    open_count = len(operations) // len(unchanged(open_pos))
    assert open_count == open_expected
    energies, shapes = [], []
    for core, pairing in variants:
        seed += 1
        value, pos, core_bonds = relax(core, pairing, seed)
        near = (distances(pos[core["free"]], pos) < 1.2 * d).sum(1) - 1
        assert np.all(near == 4)
        energies.append(value)
        shapes.append(pos[core["free"]])
        if len(shapes) == 1:
            first_bonds = core_bonds
    kept = unchanged(shapes[0])
    count = len(operations) // len(kept)
    assert count == len(variants) == expected
    for op in operations:
        if op not in kept:
            assert mismatch(shapes[0], shapes[0], op) > 0.1
    for shape in shapes:
        hits = [op for op in operations if mismatch(shapes[0], shape, op) < 0.01]
        assert len(hits) == len(kept)
    spread = max(energies) - min(energies)
    assert spread < 1e-5
    print(f"{name}: atoms in cell = {len(free)}, free = {free.sum()}")
    print(f"{name}: variants before pairing = {open_count}, kept by "
          + ",".join(unchanged(open_pos)))
    print(f"{name}: pairings listed = {len(variants)}")
    print(f"{name}: core bonds = " + ", ".join(f"{v:.3f}" for v in first_bonds)
          + " angstrom")
    for op in ("t", "m", "tm"):
        print(f"{name}: mismatch under {op} = "
              f"{mismatch(shapes[0], shapes[0], op):.3f} angstrom")
    print(f"{name}: kept by {','.join(kept)}; variants = {count}")
    print(f"{name}: energy spread below 1e-5 eV: {spread < 1e-5}")

# uniform shear equal to the isotropic glide-plane value, at this core, of the
# screw part b/2 of the neighbouring 30-degree partial; its real field also has
# gamma_xz off the glide plane, to which SP responds far more strongly
gamma = (b / 2) / (2 * np.pi * separation)
sp = cores["SP"]
plus = [relax(c, p, 20 + i, shear_yz=gamma)[0] for i, (c, p) in enumerate(sp)]
minus = [relax(c, p, 30 + i, shear_yz=-gamma)[0] for i, (c, p) in enumerate(sp)]
assert abs(plus[0] - minus[1]) < 1e-5 and abs(plus[1] - minus[0]) < 1e-5
split_sp = abs(plus[0] - plus[1]) / 2           # the cell holds two SP periods
assert split_sp > 1e-5
side = [relax(c, p, 40 + i, shear_xz=gamma)[0] for i, (c, p) in enumerate(sp)]
split_xz = abs(side[0] - side[1]) / 2
assert split_xz > 1e-4
levels = np.sort([relax(c, p, 50 + i, shear_yz=gamma)[0]
                  for i, (c, p) in enumerate(cores["DP"])])
assert levels[1] - levels[0] < 1e-5 and levels[3] - levels[2] < 1e-5
split_dp = (levels[2] - levels[1]) / 2          # per length b, as for SP
assert split_dp > 1e-5
large = build((1, 1), free_radius=27.0)
big = [relax(large, p, 60 + i, shear_yz=gamma)[0]
       for i, p in enumerate(pairings(large))]
split_big = abs(big[0] - big[1]) / 2
thermal = boltzmann * temperature / charge

print(f"distance to 30-degree partial = {separation / 10:.1f} nm")
print(f"its shear strain gamma_yz = {100 * gamma:.3f} percent")
print(f"SP splitting by gamma_yz = {1000 * split_sp:.3f} meV per b")
print(f"same, free radius 2.7 nm not 1.8 nm = {1000 * split_big:.3f} meV per b")
print(f"SP splitting by equal gamma_xz = {1000 * split_xz:.3f} meV per b")
print(f"DP splitting (2+2) by gamma_yz = {1000 * split_dp:.3f} meV per b")
print(f"kT at {temperature:.0f} K = {1000 * thermal:.1f} meV")
print(f"SP length for kT, uniform gamma_yz only, not size-converged: {thermal / split_sp * b / 10:.2f} nm")
print(f"DP line length where splitting = kT: {thermal / split_dp * b / 10:.2f} nm")
print("tests ok")
```

Printed output:

```
lattice constant a = 5.43 angstrom
repeat along line b = 3.840 angstrom
partial Burgers vector = 2.217 angstrom
ideal bond length = 2.351 angstrom
Keating constants = 50, 14 N/m
Poisson ratio of rim field = 0.22
bulk modulus of force field = 100.7 GPa
SP: atoms in cell = 820, free = 392
SP: variants before pairing = 1, kept by e,t,m,tm
SP: pairings listed = 2
SP: core bonds = 2.358, 2.358 angstrom
SP: mismatch under t = 0.000 angstrom
SP: mismatch under m = 1.040 angstrom
SP: mismatch under tm = 1.040 angstrom
SP: kept by e,t; variants = 2
SP: energy spread below 1e-5 eV: True
DP: atoms in cell = 820, free = 388
DP: variants before pairing = 2, kept by e,m
DP: pairings listed = 4
DP: core bonds = 2.389, 2.387 angstrom
DP: mismatch under t = 1.343 angstrom
DP: mismatch under m = 1.787 angstrom
DP: mismatch under tm = 1.310 angstrom
DP: kept by e; variants = 4
DP: energy spread below 1e-5 eV: True
distance to 30-degree partial = 4.0 nm
its shear strain gamma_yz = 0.764 percent
SP splitting by gamma_yz = 1.011 meV per b
same, free radius 2.7 nm not 1.8 nm = 0.269 meV per b
SP splitting by equal gamma_xz = 155.391 meV per b
DP splitting (2+2) by gamma_yz = 9.319 meV per b
kT at 900 K = 77.6 meV
SP length for kT, uniform gamma_yz only, not size-converged: 29.45 nm
DP line length where splitting = kT: 3.20 nm
tests ok
```
